# Formal polarization of centrosymmetric cubic LaAlO3

**Setting and data**

Cubic LaAlO$_3$ is an insulating perovskite with cell edge $a$. In units of $a$, the ions sit at

- La$^{3+}$: $(0,0,0)$
- Al$^{3+}$: $(\tfrac12,\tfrac12,\tfrac12)$
- O$^{2-}$: $(\tfrac12,\tfrac12,0)$, $(\tfrac12,0,\tfrac12)$, $(0,\tfrac12,\tfrac12)$

Take $e>0$. The formal polarization is the dipole of one cell divided by its volume,
$$\mathbf P=\frac{1}{a^3}\sum_i Q_i\mathbf r_i ,$$
with one representative of each ion. Write $P_z=p\,e/a^2$, so that $p$ counts elementary charges per cell face. The crystal is nonmagnetic, its electrons are spin-paired, and its bulk carries no macroscopic field. That its equilibrium structure is centrosymmetric is given.

For numbers use rough values: $a=0.38$ nm, gap $E_g=5.6$ eV, static permittivity $\varepsilon_r=24$, electronic permittivity 4.

## Part (a)

**Question.** Find every value of $p$ allowed by the choice of representatives. Is the result compatible with inversion symmetry?

**Answer.** The cell is neutral, $3+3-3\times2=0$. Moving the origin by $\mathbf d$ adds $\mathbf d\sum_iQ_i/a^3=0$, so the origin does not matter. For the listed positions
$$p=3(0)+3\left(\tfrac12\right)-2\left(0+\tfrac12+\tfrac12\right)=\tfrac32-2=-\tfrac12 .$$

Any ion may be replaced by its copy in another cell. If the cation heights are raised by $m$ edges in total and the oxygen heights by $n$ edges in total, $p$ changes by $3m-2n$. This is an integer, and $m=n=N$ gives $3N-2N=N$, so every integer occurs. The quantum is $e/a^2$, and
$$P_z=\left(N-\tfrac12\right)\frac{e}{a^2},\qquad N=0,\pm1,\pm2,\dots$$

Inversion about La reverses all positions and turns $p=-\tfrac12$ into $p=+\tfrac12$. The inverted ions form the same crystal, and the two values differ by one quantum. Symmetry therefore demands that the set of values be its own negative:
$$-p=p+\text{integer}\quad\Longrightarrow\quad 2p=\text{integer}.$$
Two sets satisfy this, the integers and the half-integers. LaAlO$_3$ belongs to the second, which does not contain zero. By cubic symmetry the same holds along 100 and 010.

With the rough cell edge,
$$\frac{e}{2a^2}=55.5\ \mu\text{C/cm}^2,$$
equivalent to $3.46\times10^{14}$ electrons per cm$^2$.

## Part (b)

**Question.** Real bonds are partly covalent. Show, without assuming ionic charges, that the answer to (a) survives. Then examine what happens if non-integer charges are placed on the atoms.

**Answer.** Use nuclei and electrons. In a nonmagnetic insulator the occupied bands can be represented by localized Wannier functions. Let $S$ be the sum of their heights in one cell, in units of $a$, for one spin direction. Both spins contribute equally, so
$$p=\sum_i Z_i z_i-2S ,$$
where $Z_i$ are nuclear charges and $z_i$ heights in units of $a$.

The sum $S$ is fixed by the wave functions up to an integer, because each Wannier function may be assigned to any cell. Inversion about La sends $S$ to $-S$ but leaves the crystal unchanged. Hence $-S=S+\text{integer}$, and $2S$ is an integer. The electrons cannot create or remove a half. The nuclei give
$$57(0)+13\left(\tfrac12\right)+8\left(0+\tfrac12+\tfrac12\right)=\tfrac{13}{2}+8=14.5 ,$$
so $p$ is a half-integer however covalent the bonds are, provided that the crystal stays insulating, spin-paired and centrosymmetric. The formal charges give the right set because they assign whole electron pairs to inversion-symmetric sites.

A tight-binding model illustrates this. It has three O 2p orbitals on each oxygen and one s orbital on each cation, 8.0 eV above the O 2p level. The hoppings are 2.5 eV (Al–O), 0.8 eV (La–O), and 0.6 and $-0.1$ eV (O–O, $\sigma$ and $\pi$), all varying as the inverse square of the distance. These are round model parameters, not a computed band structure of LaAlO$_3$. The polarization follows from the Berry phase of the nine occupied bands. Multiplying all hoppings by 0, 0.5 and 1 gives

| hopping factor | $p$ | static Al charge ($e$) |
|---|---|---|
| 0 | 5.5000 | 3.000 |
| 0.5 | 5.5000 | 2.821 |
| 1 | 5.5000 | 2.614 |

The value 5.5 is $-\tfrac12$ plus six quanta. It arises because the cores, of charge $+3$, $+3$ and $+4$ for La, Al and O, contribute $\tfrac32+4=5.5$, while the electronic sum $S$ is zero on the chosen branch.

At full hopping the static charges are 2.850, 2.614 and $-1.821$ for La, Al and O. Used as point charges they give
$$2.614\left(\tfrac12\right)-1.821(1)=-0.514 ,$$
which is not a half-integer. The recipe is also inconsistent in itself: replacing Al by its copy one cell higher would change $p$ by 2.614, although the crystal is the same and the permitted changes are integers. Static charges describe how much electron density is counted near an atom; they do not locate the centres of whole electrons.

## Part (c)

**Question.** Explain why the result of (a) is not a spontaneous polarization. Illustrate with a hypothetical Al displacement of $\pm0.01$ nm along 001.

**Answer.** Spontaneous polarization is a change: it is the integrated current per area when the crystal is taken from a centrosymmetric reference to its actual structure along a continuous insulating path. On such a path one follows a single branch, and the branch label cancels:
$$P_s=P(\text{actual})-P(\text{reference}).$$
Here the actual structure is the reference. No ion moves, no current flows, and $P_s=0$.

Nor are $+\tfrac12$ and $-\tfrac12$ two states between which a field could switch. They are two descriptions of one atomic arrangement. A ferroelectric needs at least two distinct stable polar structures that a field can interchange; a centrosymmetric equilibrium structure is not polar.

Heating gives no hidden dipole either. Thermal expansion changes $e/(2a^2)$ through $a$, but the charge per cell face, $a^2P_z=-e/2$ on a fixed branch, stays constant. Uniform expansion therefore drives no charge through the face.

Now displace the Al sublattice by $u$. This breaks inversion symmetry, and $p$ may vary continuously. To first order
$$p(u)=p(0)+Z^*_{\rm Al}\frac{u}{a},$$
where $Z^*_{\rm Al}$ is the dynamical charge in units of $e$. The mirror $z\to-z$ exchanges $u$ and $-u$, so the change from $p(0)$ is odd in $u$. Subtraction gives
$$p(u)-p(-u)=2Z^*_{\rm Al}\frac{u}{a}$$
to this order, and $p(0)$ has dropped out.

The model has $Z^*_{\rm Al}=3.221$. Thus
$$2(3.221)\frac{0.010}{0.38}=0.170 .$$
The Berry phases computed at the two displaced structures are consistent with this: $5.5849-5.4151=0.1698$. Since $e/a^2=2\times55.5=111\ \mu$C/cm$^2$, the reversal is $18.8\ \mu$C/cm$^2$. It vanishes with $u$, whereas the half quantum does not.

The dynamical charge differs from both the formal charge, 3, and the static charge, 2.614, because electrons shift along the bonds as the ion moves. The complete set for motion along $z$ is 3.055 (La), 3.221 (Al), $-2.430$ (oxygen in the La plane) and $-1.923$ (each of the other two). Its sum is
$$3.055+3.221-2.430-2(1.923)=0.000 ,$$
as it must be, since moving the whole neutral crystal produces no change in polarization. These values come from a $6\times6\times24$ mesh; on a converged mesh they move by up to 0.001 (3.222 for Al), and the reversal becomes 0.1699, or $18.85\ \mu$C/cm$^2$. They are properties of the model and not predictions for LaAlO$_3$.

## Part (d)

**Question.** Does the value found in (a) indicate whether a perovskite tends to become ferroelectric? Consider formal charges $Z_A+Z_B=6$ with oxygen $2-$.

**Answer.** With $A$ at the origin and $B$ at the cell centre,
$$p=\frac{Z_B}{2}-2 .$$
For $(Z_A,Z_B)=(1,5)$, $(2,4)$ and $(3,3)$ this gives $\tfrac12$, $0$ and $-\tfrac12$. The first and third classes have the same set of values, the half-integers; the second has the integers.

KNbO$_3$, in the first class, and BaTiO$_3$, in the second, are both ferroelectric, while LaAlO$_3$ shares its set with KNbO$_3$ and is not. The set is therefore no indicator. Ferroelectricity depends on how the energy varies with polar displacements, and the formal polarization of the cubic reference contains no such information.

## Part (e)

**Question.** Find the macroscopic charge of ideal (001) surfaces. For a stoichiometric film in vacuum, with LaO at the bottom, AlO$_2$ at the top and no compensating charge, estimate the internal field and the thickness at which the voltage drop reaches the gap.

**Answer.** The planes have charges $3-2=+1$ for LaO and $3-4=-1$ for AlO$_2$, in units of $e$ per face, and are spaced by $a/2$. Starting below the film, the accumulated charge is $+1$ after each LaO plane and $0$ after each AlO$_2$ plane. Each value holds over half a cell, so the average over one cell is
$$\tfrac12(1)+\tfrac12(0)=+\tfrac12 .$$
This is the macroscopic charge of the LaO surface. An AlO$_2$ surface gives $-\tfrac12$ in the same way.

For an insulating surface that keeps the in-plane period of the cubic cell, $\sigma=\mathbf P\cdot\mathbf n$ modulo $e/a^2$, with $\mathbf P$ the zero-field formal polarization and $\mathbf n$ the outward normal. Mobile surface carriers or a larger surface period permit other values. At the bottom $\mathbf n=-\hat{\mathbf z}$, so an LaO termination selects $p=-\tfrac12$. An AlO$_2$ bottom would select $p=+\tfrac12$. The bulk fixes the set, and the termination picks the member.

For unrelaxed planes the field is $e/(\varepsilon_0a^2)$ between an LaO plane and the AlO$_2$ plane above it, and zero in the next gap. The average is $e/(2\varepsilon_0a^2)$. If these charges act as fixed sources in a linear dielectric, screening divides the field by $\varepsilon_r$:
$$F=\frac{e}{2a^2\varepsilon_0\varepsilon_r}=26.1\ \text{MV/cm}=2.61\ \text{V/nm}.$$
It points from LaO to AlO$_2$, opposite to $\mathbf P$. The voltage per cell is $2.61\times0.38=0.99$ V, and the drop reaches the gap at
$$t=\frac{E_g}{eF}=\frac{5.6}{2.61}\ \text{nm}=2.15\ \text{nm},$$
or 5.6 cells (here $t$ counts whole cells; the outermost planes are half a cell closer than that). This rigid-band estimate neglects the confinement of carriers at the surfaces, which delays the onset, and also surface states and the nonlinear screening discussed in (f), which can advance it. Within the estimate, charge can then transfer from the valence states at one surface to the conduction states at the other, which limits further growth of the voltage.

## Part (f)

**Question.** Judge which neglected effects matter for these results in real LaAlO$_3$.

**Answer.** The lattice constant, gap and permittivity used here are typical but rough. The main departures are the following.

*Octahedral rotations.* At room temperature the oxygen octahedra are rotated by roughly $5^\circ$ about a 111 axis, with opposite sense in neighbouring cells. Each oxygen moves by about 0.014 nm, but the alternating signs make the displacements cancel in the sum, and inversion about Al survives. No spontaneous polarization appears. The primitive cell, however, doubles in volume to $2a^3$, with lattice vectors such as $(0,a,a)$. The quantum along 001 becomes
$$\frac{e\,a}{2a^3}=\frac{e}{2a^2}.$$
Modulo this finer quantum, the values $\tfrac12$ and $0$ of the 001 component are equivalent. The full vector is still not equivalent to zero. Its allowed changes are integer combinations of $(0,\tfrac12,\tfrac12)$, $(\tfrac12,0,\tfrac12)$ and $(\tfrac12,\tfrac12,0)$ in units of $e/a^2$, which alter the sum of the three components by integers, whereas $(\tfrac12,\tfrac12,\tfrac12)$ has the sum $\tfrac32$.

*Thermal carriers.* The cubic phase exists at high temperature. At 900 K, with free-electron masses and an unchanged gap, the intrinsic density is $2.7\times10^4$ per cm$^3$. This is negligible, but it holds only for field-free bulk. It does not apply to the film of part (e), where the potential changes by about 1 V per cell and the total drop can approach the gap. Thermal carriers at the film surfaces are not estimated here, and carriers from defects are not included.

*Linear screening.* The lattice part of the screening polarization is $(24-4)\varepsilon_0F$. Assigned to a rigid shift of all cations, of total charge $6e$, against the oxygens, it requires
$$\frac{20\,\varepsilon_0F a^3}{6e}=0.026\ \text{nm},$$
about 7% of the cell edge. That is large enough to make a constant $\varepsilon_r$ doubtful. If the lattice stiffens, the field is higher and the limiting thickness smaller.

*Breakdown and tunnelling.* The ideal field is about five times a rough breakdown field of 5 MV/cm. That figure refers to thick layers; in a film thinner than $t$ the whole drop is less than the gap, so the ratio alone does not imply breakdown. For films thicker than $t$, tunnelling across the gap can be estimated with a two-band decay constant $\kappa=\sqrt{2mE_g s(1-s)}/\hbar$, where $s$ runs from 0 to 1 across the gap and $dx=E_g\,ds/(eF)$. Since $\int_0^1\sqrt{s(1-s)}\,ds=\pi/8$,
$$2\int\kappa\,dx=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar eF}=14.4$$
for a rough mass of 0.5 electron masses. With an attempt rate $eFa/h$ this gives of order $10^8$ events per second per state. The exponent grows as $\sqrt m$, so the rate falls to about $3\times10^5$ per second for a mass of 1 and to about 70 per second for a mass of 2; moreover the midgap decay length $1/\kappa=0.23$ nm is shorter than a cell, where the continuum formula is only indicative. Over this range of masses an ideal film well beyond the limiting thickness would not hold its field, but the rate itself is uncertain by many orders of magnitude.

*Surface compensation.* Part (e) assumed that no compensating charge is present. In a real film, vacancies, adsorbates or mobile carriers can supply a charge of magnitude $xe$ per face, opposite in sign to that of each surface. The field then becomes
$$F(x)=(1-2x)\times26.1\ \text{MV/cm},$$
and vanishes at $x=\tfrac12$. To bring it below 5 MV/cm in this linear estimate requires $x>\tfrac12(1-5/26.1)=0.40$. Compensation changes the surface charge and the film field; it leaves the bulk set of values found in (a) untouched.

The computed values are collected in the numerical output below.

## Calculated quantities

```
IONIC SUM (e/a^2)
P_z, listed ion positions: -0.500
P_z, inverted positions: 0.500
nuclear part of P_z: 14.5
P_z for A1+ B5+ O3: 0.50
P_z for A2+ B4+ O3: 0.00
P_z for A3+ B3+ O3: -0.50
TIGHT-BINDING MODEL
cation s level above O 2p: 8.0 eV
Al-O s-p hopping: 2.5 eV
La-O s-p hopping: 0.8 eV
O-O sigma, pi hopping: 0.6, -0.1 eV
model gap: 6.60 eV
hopping x 0.0: P_z = 5.5000 e/a^2, Al charge = 3.000 e
hopping x 0.5: P_z = 5.5000 e/a^2, Al charge = 2.821 e
hopping x 1.0: P_z = 5.5000 e/a^2, Al charge = 2.614 e
static La charge: 2.850 e
static O charge: -1.821 e
P_z from static charges (wrong): -0.514 e/a^2
dynamical charge La, along z: 3.055 e
dynamical charge Al, along z: 3.221 e
dynamical charge O1, along z: -2.430 e
dynamical charge O2, along z: -1.923 e
dynamical charge O3, along z: -1.923 e
EXAMPLE, ROUGH LaAlO3 VALUES
cubic edge a: 0.38 nm
half quantum: 55.5 uC/cm2
half electron per face: 3.46e+14 per cm2
hypothetical Al displacement: 0.010 nm
P(+u), P(-u): 5.5849, 5.4151 e/a^2
P(+u)-P(-u): 18.8 uC/cm2
IDEAL FILM
LaO, AlO2 surface charge: 0.50, -0.50 e/face
permittivity static, electronic: 24, 4
gap used for film: 5.6 eV
screened field: 26.1 MV/cm
voltage per cell: 0.99 V
thickness where voltage equals gap: 2.15 nm
NEGLECTED EFFECTS
octahedron rotation: 5 degrees
O shift by rotation: 0.0135 nm
net rotation dipole: 0.0e+00 e a
001 quantum, rotated phase: 0.50 e/a^2
carriers at 900 K: 2.7e+04 per cm3
rough breakdown field: 5 MV/cm
film field / breakdown: 5.2
tunnelling mass: 0.5 electron masses
tunnelling exponent: 14.4
tunnelling rate per state: 1.3e+08 per s
cation-anion shift, linear screening: 0.026 nm
```
